**Oxygen pressure and the neutral vacancy formation energy**

The program tests $\Delta E_f=(kT/2)\ln(p_2/p_1)$, where $E_f$ is the neutral oxygen-vacancy formation energy, $T$ the fixed temperature, $k$ Boltzmann's constant, and $p_1$ and $p_2$ the initial and final O₂ partial pressures. It asserts that an explicit sum over box levels reproduces the thermal wavelength and the ideal-gas law within stated tolerances. It then sums the statistical weights of a closed crystal-and-gas system over all even vacancy numbers, and asserts that the mean count returns the predicted formation energy at both pressures to within $10^{-5}$ eV. This test crystal has a removal energy of 2.2 eV, chosen to give countable vacancies, whereas the hafnia example uses a rough 6.5 eV. For ten decades down at 1000 K, the count and the formula both give $-0.99211$ eV. A numerical neutrality calculation also confirms that the formation energy of doubly charged vacancies balanced by electrons alone changes by one third of this amount. With holes included and the rough hafnia parameters, the output shows a change of $-0.4317$ eV for the charged vacancy. This value holds only for an ideally pure crystal in which these vacancies are the only charged defects, and it depends strongly on the rough gap, level depth and removal energy. Small amounts of dopants, or charged oxygen interstitials, can shift it to nearly zero or to about $-0.99$ eV. Further assertions bound the gas nonideality, quantum degeneracy, dissociation and pressure-volume work for the example.

## Check in Python

```python
"""
Result under test: at fixed temperature T, changing the O2 pressure from
p1 to p2 changes the neutral oxygen-vacancy formation energy by
(k T / 2) ln(p2 / p1), about -0.99 eV for ten decades down at 1000 K.

Symbols: mu_O = half the O2 chemical potential, measured from O2 at rest
in its lowest vibrational state with no rotational energy; removal
energy = energy to move one lattice O atom into that reference state;
formation energy = removal energy + mu_O.
Energies are in eV, pressures in Pa, and lengths in m unless stated.
Material and molecular inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k_ev = const.k / const.e
temperature = 1000.0
kt = k_ev * temperature
p_high = const.atm
p_low = p_high * 1e-10
torr = const.atm / 760.0

mass_atom = 16.0 * const.atomic_mass
mass_molecule = 2.0 * mass_atom
bond_length = 1.2e-10
vibration_quantum = 0.19


def thermal_wavelength(mass, temp):
    return const.h / np.sqrt(2.0 * np.pi * mass * const.k * temp)


def internal_sum(temp):
    """Triplet ground state, odd rotational levels, harmonic vibration."""
    inertia = mass_atom * bond_length**2 / 2.0
    rotation = const.hbar**2 / (2.0 * inertia * const.e)
    j = np.arange(1, 400, 2)
    rotational = np.sum((2*j + 1) * np.exp(-rotation*j*(j+1)/(k_ev*temp)))
    vibrational = 1.0 / (1.0 - np.exp(-vibration_quantum/(k_ev*temp)))
    return 3.0 * rotational * vibrational


def mu_oxygen(temp, pressure):
    wavelength = thermal_wavelength(mass_molecule, temp)
    occupation = pressure * wavelength**3 / (
        const.k * temp * internal_sum(temp))
    return 0.5 * k_ev * temp * np.log(occupation)


# Translational levels of a hard-wall box, summed one by one.
def box_sum(length):
    n = np.arange(1, 200001, dtype=float)
    level = const.h**2 * n**2 / (8.0 * mass_molecule * length**2)
    return np.sum(np.exp(-level / (const.k * temperature)))


box_length = 1e-7
wavelength = thermal_wavelength(mass_molecule, temperature)
assert abs(box_sum(box_length) - (box_length/wavelength - 0.5)) < 1e-5
step = 1e-3
log_slope = (np.log(box_sum(box_length*np.exp(step)))
             - np.log(box_sum(box_length*np.exp(-step)))) / (2.0*step)
# For a cube, pV/(NkT) equals this slope; finite size leaves a small excess.
assert abs(log_slope - 1.0) < 2e-4

mu_high = mu_oxygen(temperature, p_high)
mu_low = mu_oxygen(temperature, p_low)
shift = 0.5 * kt * np.log(p_low / p_high)


# Closed crystal plus gas: exact weights for every even vacancy number.
def counted_formation_energy(pressure, removal, sites=20_000_000):
    molecules = 1e12
    volume = molecules * const.k * temperature / pressure
    one_molecule_sum = volume * internal_sum(temperature) / wavelength**3
    v = np.arange(0, sites, 2, dtype=float)
    log_ratio = np.log((sites-v) * (sites-v-1) / ((v+1) * (v+2)))
    log_ratio += (-2.0*removal/kt
                  + np.log(one_molecule_sum/(molecules + v/2 + 1)))
    log_weight = np.concatenate(([0.0], np.cumsum(log_ratio)))
    weight = np.exp(log_weight - log_weight.max())
    counts = np.arange(0, sites + 1, 2, dtype=float)
    mean = np.dot(counts, weight) / weight.sum()
    return -kt * np.log(mean / (sites - mean))


test_removal = 2.2  # low enough to give countable vacancies in the test
count_high = counted_formation_energy(p_high, test_removal)
count_low = counted_formation_energy(p_low, test_removal)
# Finite crystal and finite gas corrections are below this tolerance.
assert abs(count_high - (test_removal + mu_high)) < 1e-5
assert abs(count_low - (test_removal + mu_low)) < 1e-5
assert abs((count_low - count_high) - shift) < 2e-5
assert abs((count_low - count_high) + 0.99) < 0.005
count_odds_ratio = np.exp(-(count_low - count_high) / kt)
assert abs(count_odds_ratio / 1e5 - 1.0) < 1e-3

# Hafnia example.
removal_energy = 6.5
site_density = 6e22
ef_high = removal_energy + mu_high
ef_low = removal_energy + mu_low
density_high = site_density / (1.0 + np.exp(ef_high/kt))
density_low = site_density / (1.0 + np.exp(ef_low/kt))
oxide_energy = 12.0
reduction_limit = -oxide_energy / 2.0
assert mu_low > reduction_limit

# Doubly charged vacancies with self-consistent Fermi level.
gap = 5.8
level_depth = 2.0
band_density = 2.0 / thermal_wavelength(const.m_e, temperature)**3 * 1e-6


def charged_state(neutral_energy, holes=True):
    def charged_energy(fermi):
        return neutral_energy + 2.0*(fermi - (gap - level_depth))

    def imbalance(fermi):
        positive = 2.0*site_density*np.exp(-charged_energy(fermi)/kt)
        if holes:
            positive += band_density*np.exp(-fermi/kt)
        electrons = band_density*np.exp(-(gap-fermi)/kt)
        return np.log(positive) - np.log(electrons)

    fermi = brentq(imbalance, 0.0, gap, xtol=1e-13)
    energy = charged_energy(fermi)
    return fermi, energy, site_density*np.exp(-energy/kt)


fermi_high, charged_high, charged_density_high = charged_state(ef_high)
fermi_low, charged_low, charged_density_low = charged_state(ef_low)
only_high = charged_state(ef_high, holes=False)
only_low = charged_state(ef_low, holes=False)
electron_only_shift = only_low[1] - only_high[1]
assert abs(electron_only_shift - shift/3.0) < 1e-9
assert max(charged_density_high, charged_density_low) < 1e-3*site_density

# Gas nonideality from a rough Lennard-Jones pair potential.
pair_depth = 0.010
pair_diameter = 3.5e-10


def virial_integrand(r):
    energy = 4.0*pair_depth*(r**-12 - r**-6)
    return np.expm1(-energy/kt) * r**2


virial_integral = (quad(virial_integrand, 0.05, 1.0)[0]
                   + quad(virial_integrand, 1.0, 30.0)[0])
virial = -2.0*np.pi*pair_diameter**3*virial_integral
nonideal_shift = 0.5*virial*p_high/const.e
degeneracy = p_high*wavelength**3/(const.k*temperature)

# Atomic oxygen: nine ground-term states, fine structure neglected.
bond_energy = 5.1
atom_wavelength = thermal_wavelength(mass_atom, temperature)
atom_pressure = (9.0*const.k*temperature/atom_wavelength**3
                 * np.exp((mu_low-bond_energy/2.0)/kt))
atom_fraction = atom_pressure/p_low
vacancy_volume = 1e-29
pressure_work = p_high*vacancy_volume/const.e
temperature_error = mu_oxygen(temperature+10.0, p_low) - mu_low
assert max(abs(nonideal_shift), pressure_work) < 1e-3
assert degeneracy < 1e-3 and atom_fraction < 1e-2

print(f"Temperature: {temperature:.0f} K")
print(f"kT: {kt:.6f} eV")
print(f"High O2 pressure: {p_high/torr:.1f} Torr")
print(f"Low O2 pressure: {p_low/torr:.2e} Torr")
print(f"ln(p_low/p_high): {np.log(p_low/p_high):.5f}")
print(f"Energy change per decade down: {shift/10:.5f} eV")
print(f"Neutral formation-energy change: {shift:.5f} eV")
print(f"Same change in kJ/mol: {shift*const.e*const.N_A/1000:.2f} kJ/mol")
print(f"Change from exact vacancy count: {count_low-count_high:.5f} eV")
print(f"Vacancy odds ratio from count: {count_odds_ratio:.5e}")
print(f"Test-crystal removal energy: {test_removal:.1f} eV")
print(f"Rough O2 bond length: {bond_length*1e9:.2f} nm")
print(f"Rough O2 vibration quantum: {vibration_quantum:.2f} eV")
print(f"O2 thermal wavelength: {wavelength*1e9:.5f} nm")
print(f"O2 internal sum: {internal_sum(temperature):.1f}")
print(f"mu_O at high pressure: {mu_high:.4f} eV")
print(f"mu_O at low pressure: {mu_low:.4f} eV")
print(f"Rough hafnia removal energy: {removal_energy:.1f} eV")
print(f"Neutral formation energy, high p: {ef_high:.4f} eV")
print(f"Neutral formation energy, low p: {ef_low:.4f} eV")
print(f"Rough oxygen-site density: {site_density:.1e} cm^-3")
print(f"Neutral vacancy density, high p: {density_high:.3e} cm^-3")
print(f"Neutral vacancy density, low p: {density_low:.3e} cm^-3")
print(f"Rough oxide formation energy size: {oxide_energy:.0f} eV per HfO2")
print(f"Rough reduction limit of mu_O: {reduction_limit:.1f} eV")
print(f"Rough gap: {gap:.1f} eV")
print(f"Rough (2+/0) depth below conduction band: {level_depth:.1f} eV")
print(f"Band density, free-electron mass: {band_density:.3e} cm^-3")
print(f"Fermi level above valence band, high p: {fermi_high:.4f} eV")
print(f"Fermi level above valence band, low p: {fermi_low:.4f} eV")
print(f"2+ formation energy, high p: {charged_high:.4f} eV")
print(f"2+ formation energy, low p: {charged_low:.4f} eV")
print(f"2+ formation-energy change: {charged_low-charged_high:.4f} eV")
print(f"2+ change, electrons only: {electron_only_shift:.4f} eV")
print(f"2+ vacancy density, high p: {charged_density_high:.3e} cm^-3")
print(f"2+ vacancy density, low p: {charged_density_low:.3e} cm^-3")
print(f"Rough O2 pair-well depth: {pair_depth:.3f} eV")
print(f"Rough O2 pair diameter: {pair_diameter*1e9:.2f} nm")
print(f"Nonideal mu_O correction, high p: {nonideal_shift:.2e} eV")
print(f"O2 density times wavelength cubed, high p: {degeneracy:.2e}")
print(f"Rough O2 bond energy: {bond_energy:.1f} eV")
print(f"Atomic-O to O2 pressure ratio, low p: {atom_fraction:.2e}")
print(f"Rough vacancy volume: {vacancy_volume*1e27:.3f} nm^3")
print(f"Pressure-volume work, high p: {pressure_work:.2e} eV")
print(f"mu_O change for +10 K at low p: {temperature_error:.4f} eV")
print("checks complete")
```

Output:

```
Temperature: 1000 K
kT: 0.086173 eV
High O2 pressure: 760.0 Torr
Low O2 pressure: 7.60e-08 Torr
ln(p_low/p_high): -23.02585
Energy change per decade down: -0.09921 eV
Neutral formation-energy change: -0.99211 eV
Same change in kJ/mol: -95.72 kJ/mol
Change from exact vacancy count: -0.99211 eV
Vacancy odds ratio from count: 9.99999e+04
Test-crystal removal energy: 2.2 eV
Rough O2 bond length: 0.12 nm
Rough O2 vibration quantum: 0.19 eV
O2 thermal wavelength: 0.00976 nm
O2 internal sum: 801.3
mu_O at high pressure: -1.0983 eV
mu_O at low pressure: -2.0904 eV
Rough hafnia removal energy: 6.5 eV
Neutral formation energy, high p: 5.4017 eV
Neutral formation energy, low p: 4.4096 eV
Rough oxygen-site density: 6.0e+22 cm^-3
Neutral vacancy density, high p: 3.585e-05 cm^-3
Neutral vacancy density, low p: 3.585e+00 cm^-3
Rough oxide formation energy size: 12 eV per HfO2
Rough reduction limit of mu_O: -6.0 eV
Rough gap: 5.8 eV
Rough (2+/0) depth below conduction band: 2.0 eV
Band density, free-electron mass: 1.527e+20 cm^-3
Fermi level above valence band, high p: 2.9081 eV
Fermi level above valence band, low p: 3.1883 eV
2+ formation energy, high p: 3.6180 eV
2+ formation energy, low p: 3.1863 eV
2+ formation-energy change: -0.4317 eV
2+ change, electrons only: -0.3307 eV
2+ vacancy density, high p: 3.501e+04 cm^-3
2+ vacancy density, low p: 5.248e+06 cm^-3
Rough O2 pair-well depth: 0.010 eV
Rough O2 pair diameter: 0.35 nm
Nonideal mu_O correction, high p: 1.22e-05 eV
O2 density times wavelength cubed, high p: 6.82e-09
Rough O2 bond energy: 5.1 eV
Atomic-O to O2 pressure ratio, low p: 1.92e-05
Rough vacancy volume: 0.010 nm^3
Pressure-volume work, high p: 6.32e-06 eV
mu_O change for +10 K at low p: -0.0225 eV
checks complete
```
